# How a form-factor node softens close packing in simple metals: test program

```python
"""Does a metal gain energy by splitting a reciprocal-lattice shell at q0?

Result under test: the second-order band energy per ion is sum |S(G)|^2 F(G),
F(q) = -(2 pi Z^2/(Omega q^2)) cos^2(q rc) g(q), with node q0 = pi/(2 rc).
At q0 the curvature of F is negative, so splitting a shell there lowers this
term; Ewald energy and the other shells decide whether the lattice distorts.
Z: valence, Omega: volume per ion, rc: empty-core radius, g: u/(1+u),
u: Coulomb interaction times Lindhard response, eta: isochoric axial strain.
Atomic units inside; eV and angstrom in the output. K means E = K eta^2.
"""
import numpy as np
from collections import namedtuple
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HA = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e
Metal = namedtuple("Metal", "Z volume a kF rc")
TETRA = np.array([0.0, 0.0, 1.0])
TRIG = np.ones(3) / np.sqrt(3)


def make_metal(Z, volume_A3, node_over_g200):
    volume = volume_A3 / BOHR**3
    a = (4 * volume) ** (1 / 3)
    kF = (3 * np.pi**2 * Z / volume) ** (1 / 3)
    q0 = node_over_g200 * 4 * np.pi / a
    return Metal(Z, volume, a, kF, np.pi / (2 * q0))


def chi0(q, kF):
    x = q / (2 * kF)
    f = 0.5 + (1 - x**2) / (4 * x) * np.log(np.abs((1 + x) / (1 - x)))
    return kF / np.pi**2 * f


def F(q, m, hubbard=False):
    u = 4 * np.pi * chi0(q, m.kF) / q**2
    local = 0.5 * q**2 / (q**2 + m.kF**2) if hubbard else 0.0
    g = u / (1 + u * (1 - local))
    return -2*np.pi*m.Z**2/(m.volume*q**2) * np.cos(q*m.rc)**2 * g


def derivatives(q, m, h=1e-3):
    up, mid, down = F(q + h, m), F(q, m), F(q - h, m)
    return (up - down) / (2 * h), (up - 2 * mid + down) / h**2


# Integer indices of the cubic reciprocal lattice, and the fcc subset
r = np.arange(-34, 35)
ALL = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
norm2 = (ALL**2).sum(axis=1)
ALL = ALL[(norm2 > 0) & (norm2 <= 34**2)]
parity = ALL % 2
same_hk = parity[:, 0] == parity[:, 1]
PARENT = same_hk & (parity[:, 1] == parity[:, 2])
SATELLITE = same_hk & (parity[:, 1] != parity[:, 2])
FCC = ALL[PARENT]
FCC2 = (FCC**2).sum(axis=1)
S111, S200 = FCC[FCC2 == 3], FCC[FCC2 == 4]


def taper(q, centre=11.0):
    # smooth cutoff of the oscillating high-q tail
    return 0.5 * erfc((q - centre) / 2.0)


def strained_q(hkl, a, eta, axis):
    G = 2 * np.pi / a * hkl
    along2 = (G @ axis) ** 2
    total2 = (G**2).sum(axis=1)
    return np.sqrt(along2*np.exp(-2*eta) + (total2-along2)*np.exp(eta))


def band(m, eta, axis, hkl=FCC, hubbard=False, centre=11.0):
    q = strained_q(hkl, m.a, eta, axis)
    return np.sum(F(q, m, hubbard) * taper(q, centre))


BASIS = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
SIGNS = np.array([1, 1, -1, -1])
n = np.arange(-3, 4)
IMAGES = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
n = np.arange(-8, 9)
KSET = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
KSET = KSET[(KSET**2).sum(axis=1) > 0]


def ewald(m, eta=0.0, axis=TETRA, shift=0.0, scale=1.0):
    """Point ions in a uniform background, energy per ion, four-ion cell."""
    P = np.outer(axis, axis)
    D = np.exp(-eta / 2) * (np.eye(3) - P) + np.exp(eta) * P
    pos = m.a * BASIS
    pos = pos + shift * SIGNS[:, None] * np.array([1.0, 0, 0])
    pos = pos @ D
    shifts = m.a * IMAGES @ D
    alpha = scale * 1.8 / m.volume ** (1 / 3)
    diff = pos[:, None, None, :] - pos[None, :, None, :] + shifts
    dist = np.sqrt((diff**2).sum(axis=-1)).ravel()
    dist = dist[dist > 1e-8]
    real = np.sum(erfc(alpha * dist) / dist) / 8
    G = 2 * np.pi / m.a * KSET @ np.linalg.inv(D)
    G2 = (G**2).sum(axis=1)
    S2 = np.abs(np.exp(1j * G @ pos.T).sum(axis=1)) ** 2
    cell = 4 * m.volume
    recip = 2*np.pi/(4*cell) * np.sum(S2*np.exp(-G2/(4*alpha**2))/G2)
    back = alpha/np.sqrt(np.pi) + np.pi/(2*alpha**2*m.volume)
    return m.Z**2 * (real + recip - back)


def stiffness(energy, h=0.005):
    return (energy(h) + energy(-h) - 2 * energy(0.0)) / (2 * h**2)


def K_band(m, axis, hkl=FCC, **kw):
    return stiffness(lambda e: band(m, e, axis, hkl, **kw))


def K_ewald(m, axis):
    return stiffness(lambda e: ewald(m, e, axis))


# ---- Electron response: quadrature and full diagonalization
m = make_metal(3, 26.0, 1.0)
G200 = 4 * np.pi / m.a
G111 = G200 * np.sqrt(3) / 2
for q in (G111, G200, 2.6 * m.kF):
    pts = [q / 2] if q / 2 < m.kF else None
    val = quad(lambda k: k*np.log(abs((q+2*k)/(q-2*k))), 0, m.kF,
               points=pts, limit=200)[0]
    assert abs(val / (np.pi**2 * q) / chi0(q, m.kF) - 1) < 1e-6


def sea_energy(q, w, kF, nk=3000, waves=4):
    """Grand potential per volume, potential 2 w cos(qx), 3D Fermi sea."""
    k = (np.arange(nk) + 0.5) / nk * q - q / 2
    j = np.arange(-waves, waves + 1)
    H = np.zeros((nk, len(j), len(j)))
    H[:, np.arange(len(j)), np.arange(len(j))] = 0.5*(k[:, None]+j*q)**2
    for i in range(len(j) - 1):
        H[:, i, i + 1] = H[:, i + 1, i] = w
    depth = np.maximum(kF**2 / 2 - np.linalg.eigvalsh(H), 0)
    return -np.sum(depth**2) * (q / nk) / (4 * np.pi**2)


def response_ratio(q, w):
    change = sea_energy(q, w, m.kF) - sea_energy(q, 0.0, m.kF)
    return change / (-chi0(q, m.kF) * w**2)


assert abs(response_ratio(G111, 0.003) - 1) < 0.01
assert abs(response_ratio(G200, 0.003) - 1) < 0.02

# ---- Ewald sum: independent of splitting, close to the ion-sphere value
radius = (3 * m.volume / (4 * np.pi)) ** (1 / 3)
madelung = ewald(m) * radius / m.Z**2
assert abs(ewald(m) - ewald(m, scale=1.25)) < 1e-8
assert abs(madelung + 0.9) < 0.01

# ---- Curvature at the node, and strain formulas shell by shell
u0 = 4 * np.pi * chi0(G200, m.kF) / G200**2
g0 = u0 / (1 + u0)
curv = -4*np.pi*m.Z**2*m.rc**2*g0/(m.volume*G200**2)
assert abs(derivatives(G200, m)[1] / curv - 1) < 1e-3
test = make_metal(3, 26.0, 0.93)
d111, c111 = derivatives(G111, test)
d200, c200 = derivatives(G200, test)
predicted = {
    "tetra111": (TETRA, S111, 4*G111*d111),
    "tetra200": (TETRA, S200, 1.5*(G200*d200 + G200**2*c200)),
    "trig111": (TRIG, S111, 8/3*G111*d111 + 4/3*G111**2*c111),
    "trig200": (TRIG, S200, 3*G200*d200)}
for axis, shell, formula in predicted.values():
    assert abs(K_band(test, axis, shell) - formula) < 2e-3
    slope = (band(test, 1e-4, axis, shell)
             - band(test, -1e-4, axis, shell)) / 2e-4
    assert abs(slope) < 1e-5
assert abs(K_band(m, TETRA) - K_band(m, TETRA, centre=13.0)) < 1e-4

# ---- Trivalent model: move the node through the first two shells
print("TRIVALENT MODEL, Z = 3; energies per ion")
print(f"volume {m.volume*BOHR**3:.1f} A^3, fcc a {m.a*BOHR:.3f} A")
print(f"kF {m.kF/BOHR:.3f} 1/A, Fermi energy {m.kF**2/2*HA:.2f} eV")
print(f"G111 {G111/BOHR:.3f}, G200 {G200/BOHR:.3f} 1/A")
print(f"G111/2kF {G111/(2*m.kF):.3f}, G200/2kF {G200/(2*m.kF):.3f}")
print(f"node at G200: rc {m.rc*BOHR:.3f} A, g(q0) {g0:.3f}")
print(f"F''(q0) {curv*HA*BOHR**2:.3f} eV A^2")
print(f"Ewald energy times ion-sphere radius / Z^2: {madelung:.5f}")
KE, KE_trig = K_ewald(m, TETRA), K_ewald(m, TRIG)
print(f"Ewald K: tetragonal {KE*HA:.3f}, trigonal {KE_trig*HA:.3f} eV")
assert KE > 0 and KE_trig > 5 * KE
ca = np.linspace(0.85, 1.25, 81)
etas = 2 / 3 * np.log(ca)
ew_scan = np.array([ewald(m, e) for e in etas])
eta_bcc = 2 / 3 * np.log(1 / np.sqrt(2))
ew0, ew_bcc = ewald(m), ewald(m, eta_bcc)
print("Tetragonal K in eV: q0/G200, {111}, {200}, other, total")
rows, minima = {}, []
for ratio in (0.80, 0.87, 0.93, 1.00, 1.07, 1.15):
    t = make_metal(3, 26.0, ratio)
    k1, k2 = K_band(t, TETRA, S111), K_band(t, TETRA, S200)
    kb = K_band(t, TETRA)
    rows[ratio] = (k1, k2, kb - k1 - k2, kb + KE)
    print(f"  {ratio:.2f} " + " ".join(f"{v*HA:8.3f}" for v in rows[ratio]))
    b0 = band(t, 0.0, TETRA)
    scan = np.array([band(t, e, TETRA) for e in etas]) + ew_scan - b0 - ew0
    i = np.argmin(scan)
    bcc = band(t, eta_bcc, TETRA) + ew_bcc - b0 - ew0
    minima.append((ratio, ca[i], scan[i]*HA*1e3, bcc*HA*1e3))
assert rows[1.00][1] < 0 and abs(rows[1.00][1]) > KE
assert rows[1.00][0] > 0 and rows[0.80][1] > 0
assert rows[1.00][3] < rows[0.80][3]
print(f"Lowest c/a in {ca[0]:.2f}-{ca[-1]:.2f}: q0/G200, c/a, "
      "E-E(fcc) meV, E(bcc)-E(fcc) meV")
for row in minima:
    print("  %.2f  %.3f  %8.2f  %8.2f" % row)
eta = 2 / 3 * np.log(1.08)
exact = band(m, eta, TETRA, S200) - band(m, 0.0, TETRA, S200)
para = 1.5 * curv * G200**2 * eta**2
print(f"c/a 1.08, q0=G200: {{200}} gain {exact*HA*1e3:.2f} meV, "
      f"parabola {para*HA*1e3:.2f} meV")

grid = np.arange(0.75, 1.401, 0.025)
for name, xc in (("RPA", False), ("Hubbard", True)):
    K = np.array([K_band(make_metal(3, 26.0, x), TETRA, hubbard=xc)
                  for x in grid]) + KE
    bad = grid[K < 0]
    span = f"{bad.min():.3f} to {bad.max():.3f}" if len(bad) else "none"
    i = np.argmin(K)
    print(f"{name}: softest q0/G200 {grid[i]:.3f}, K {K[i]*HA:.3f} eV; "
          f"unstable grid points: {span}")
    at_node = K_band(m, TETRA, hubbard=xc) + KE
    print(f"{name}: total tetragonal K at q0=G200 {at_node*HA:.3f} eV")
print(f"trigonal total K at q0=G200: {(K_band(m,TRIG)+KE_trig)*HA:.3f} eV")

# ---- Divalent model: trigonal strain
d = make_metal(2, 23.0, np.sqrt(3) / 2)
kd1, kd2 = K_band(d, TRIG, S111), K_band(d, TRIG, S200)
kd, kde = K_band(d, TRIG), K_ewald(d, TRIG)
print("DIVALENT MODEL, Z = 2, q0 = G111, trigonal strain")
print(f"volume {d.volume*BOHR**3:.1f} A^3, rc {d.rc*BOHR:.3f} A, "
      f"G111/2kF {np.sqrt(3)*np.pi/(d.a*d.kF):.3f}")
print(f"K in eV: {{111}} {kd1*HA:.3f}, {{200}} {kd2*HA:.3f}, "
      f"other {(kd-kd1-kd2)*HA:.3f}")
print(f"K in eV: Ewald {kde*HA:.3f}, total {(kd+kde)*HA:.3f}")
assert kd1 < 0 < kde


def rhombohedral_eta(angle):
    # cosine of the primitive angle from axial and transverse lengths
    c = np.cos(np.radians(angle))
    return np.log((1 + 2 * c) / (4 * (1 - c))) / 3


assert abs(rhombohedral_eta(60.0)) < 1e-12
base = band(d, 0.0, TRIG) + ewald(d, 0.0, TRIG)
angles = np.arange(52.0, 86.1, 0.5)
curve = np.array([band(d, rhombohedral_eta(x), TRIG)
                  + ewald(d, rhombohedral_eta(x), TRIG)
                  for x in angles]) - base
i = np.argmin(curve)
print(f"lowest angle in {angles[0]:.0f}-{angles[-1]:.0f} deg: "
      f"{angles[i]:.1f} deg, E-E(fcc) {curve[i]*HA*1e3:.2f} meV")
i70 = np.argmin(abs(angles - 70))
print(f"at {angles[i70]:.0f} deg: E-E(fcc) {curve[i70]*HA*1e3:.2f} meV")

# ---- Alternate planes displaced along x: transfer of weight
G = 2 * np.pi / m.a * ALL
q = np.sqrt((G**2).sum(axis=1))
Fq = F(q, m) * taper(q)
term = G[:, 0] ** 2 * Fq
K_mod = term[SATELLITE].sum() - term[PARENT].sum()


def modulated_band(shift):
    pos = m.a*BASIS + shift*SIGNS[:, None]*np.array([1.0, 0, 0])
    S = sum(np.exp(1j * (G @ p)) for p in pos) / 4
    return np.sum(np.abs(S) ** 2 * Fq)


direct = stiffness(modulated_band, h=0.002)
assert abs(direct - K_mod) < 1e-3 * max(abs(K_mod), 0.01)
all2 = (ALL**2).sum(axis=1)
near = -term[PARENT & (all2 <= 4)].sum()
first = term[SATELLITE & (all2 == 2)].sum()
ew_mod = stiffness(lambda s: ewald(m, shift=s), h=0.02)
unit = HA / BOHR**2
print("MODULATION of trivalent model, q0=G200: E/shift^2 in eV/A^2")
print(f"loss at {{111}},{{200}} {near*unit:.3f}, "
      f"gain at (110) satellites {first*unit:.3f}")
print(f"all band {K_mod*unit:.3f}, Ewald {ew_mod*unit:.3f}, "
      f"total {(K_mod+ew_mod)*unit:.3f}")
assert first < 0 < near and abs(first) > near

# ---- Sizes of neglected effects
u1 = 4 * np.pi * chi0(G111, m.kF) / G111**2
w1 = -4*np.pi*m.Z*np.cos(G111*m.rc)/(m.volume*G111**2)/(1+u1)
print("NEGLECTED EFFECTS, trivalent model with q0=G200")
print(f"screened form factor at G111 {w1*HA:.3f} eV, "
      f"over Fermi energy {abs(w1)/(m.kF**2/2):.3f}")
print(f"one plane pair, full/second-order grand-potential change at fixed mu {response_ratio(G111,w1):.4f}")
print(f"300 K: kT {KB*300*1e3:.1f} meV, "
      f"kT/Fermi energy {KB*300/(m.kF**2/2*HA):.5f}")
print("all good")
```

Running it gives:

```
TRIVALENT MODEL, Z = 3; energies per ion
volume 26.0 A^3, fcc a 4.703 A
kF 1.506 1/A, Fermi energy 8.64 eV
G111 2.314, G200 2.672 1/A
G111/2kF 0.768, G200/2kF 0.887
node at G200: rc 0.588 A, g(q0) 0.253
F''(q0) -0.768 eV A^2
Ewald energy times ion-sphere radius / Z^2: -0.89587
Ewald K: tetragonal 2.188, trigonal 19.601 eV
Tetragonal K in eV: q0/G200, {111}, {200}, other, total
  0.80   -2.989    6.494   -2.137    3.556
  0.87    0.181    0.133   -0.755    1.747
  0.93    2.868   -4.235   -0.013    0.808
  1.00    5.781   -8.230    0.464    0.203
  1.07    8.388  -11.269    0.643   -0.049
  1.15   10.984  -13.853    0.613   -0.068
Lowest c/a in 0.85-1.25: q0/G200, c/a, E-E(fcc) meV, E(bcc)-E(fcc) meV
  0.80  1.000      0.00    126.08
  0.87  1.000      0.00     69.56
  0.93  1.000      0.00     35.68
  1.00  1.000      0.00     10.03
  1.07  0.850     -2.75     -4.23
  1.15  0.850     -3.57    -10.71
c/a 1.08, q0=G200: {200} gain -23.69 meV, parabola -21.66 meV
RPA: softest q0/G200 1.125, K -0.085 eV; unstable grid points: 1.050 to 1.175
RPA: total tetragonal K at q0=G200 0.203 eV
Hubbard: softest q0/G200 1.150, K -0.372 eV; unstable grid points: 1.025 to 1.325
Hubbard: total tetragonal K at q0=G200 0.156 eV
trigonal total K at q0=G200: 2.569 eV
DIVALENT MODEL, Z = 2, q0 = G111, trigonal strain
volume 23.0 A^3, rc 0.652 A, G111/2kF 0.879
K in eV: {111} -4.944, {200} -0.433, other -0.076
K in eV: Ewald 9.075, total 3.621
lowest angle in 52-86 deg: 60.0 deg, E-E(fcc) 0.00 meV
at 70 deg: E-E(fcc) 70.10 meV
MODULATION of trivalent model, q0=G200: E/shift^2 in eV/A^2
loss at {111},{200} 1.249, gain at (110) satellites -5.742
all band -4.472, Ewald 5.039, total 0.567
NEGLECTED EFFECTS, trivalent model with q0=G200
screened form factor at G111 -0.535 eV, over Fermi energy 0.062
one plane pair, full/second-order grand-potential change at fixed mu 0.9999
300 K: kT 25.9 meV, kT/Fermi energy 0.00299
all good
```
